# Which permittivity belongs in the depolarizing field of a Landau film?: verification in Python

```python
# RESULT UNDER TEST
# In a short-circuited ferroelectric film the depolarizing field is
#     E = -P / (eps0*eps_b + c*d),
# where P is the variable of the Landau energy f(P) = a P^2/2 + b P^4/4.
# Only the background permittivity eps_b stands beside this variable P.
# The full permittivity eps_f = eps_b + chi, chi = 1/(eps0 f''(Ps)), belongs
# beside the fixed bulk polarization Ps, and only to first order.
# "Mixed" denotes the faulty use of eps_f beside the variable P.
# SYMBOLS: d film thickness, c series capacitance per area of both interfaces,
# chi_b = eps_b - 1, g lateral gradient coefficient, eps_x in-plane
# permittivity, q lateral wave number. All calculations are in SI units.
import numpy as np
from scipy.constants import epsilon_0 as eps0
from scipy.optimize import brentq, minimize, minimize_scalar

# Round model inputs. Only a and Ps are roughly those of strained barium
# titanate. There the quartic term is small and negative, higher-order terms
# restore, and the full permittivity is near 40. The positive b used here gives
# about 101, so the halved critical thickness of the mixed formula is specific
# to this model.
a = -6.0e8
Ps = 0.35
b = -a / Ps**2
eps_b = 7.0
chi_b = eps_b - 1.0
c = 0.5
g = 4.0e-11
eps_x = 200.0
curie_constant = 1.5e5
heating = 50.0
nm = 1e-9

chi = 1.0 / (eps0 * (a + 3*b*Ps**2))
eps_f = eps_b + chi


def landau(P):
    return a*P**2/2 + b*P**4/4


# Full model: soft polarization, background polarization, electrode charge
def full_energy(x, d, V=0.0):
    P, Pb, charge = x * Ps
    energy = (landau(P) + Pb**2/(2*eps0*chi_b)
              + (charge - P - Pb)**2/(2*eps0)
              + charge**2/(2*c*d) - charge*V/d)
    return energy / (abs(a)*Ps**2)


def gradient(x, d, V=0.0):
    h = 1e-30
    return np.array([np.imag(full_energy(x + 1j*h*e, d, V))/h
                     for e in np.eye(3)])


def hessian(x, d, V=0.0):
    h = 1e-4
    H = np.array([(gradient(x + h*e, d, V) - gradient(x - h*e, d, V))/(2*h)
                  for e in np.eye(3)])
    return (H + H.T)/2


def relax(d, V=0.0):
    start = np.array([1.0, 0.0, 1.0])
    x = minimize(full_energy, start, args=(d, V), jac=gradient, hess=hessian,
                 method="trust-exact",
                 options={"gtol": 1e-6, "initial_trust_radius": 0.1}).x
    for _ in range(5):
        x = x - np.linalg.solve(hessian(x, d, V), gradient(x, d, V))
    assert np.linalg.norm(gradient(x, d, V)) < 1e-10
    assert np.linalg.eigvalsh(hessian(x, d, V))[0] > 0
    P, Pb, charge = x * Ps
    return P, (charge - P - Pb)/eps0, charge


# Reduced model with background permittivity only
def reduced_P(d):
    ratio = 1 - 1/(abs(a)*(eps0*eps_b + c*d))
    return Ps*np.sqrt(max(ratio, 0.0))


def reduced_E(d):
    return -reduced_P(d)/(eps0*eps_b + c*d)


# Faulty model, minimized numerically
def mixed_state(d):
    stiffness = 1/(eps0*eps_f + c*d)

    def energy(y):
        return (landau(y*Ps) + stiffness*(y*Ps)**2/2)/(abs(a)*Ps**2)
    y = minimize_scalar(energy, bounds=(0, 1.1), method="bounded",
                        options={"xatol": 1e-11}).x
    return y*Ps, -stiffness*y*Ps


def linear_E(d, permittivity):
    return -Ps/(eps0*permittivity + c*d)


# The reduced formulas against the full minimization
thicknesses = [2*nm, 5*nm, 50*nm]
full = {d: relax(d) for d in thicknesses}
mixed = {d: mixed_state(d) for d in thicknesses}
for d in thicknesses:
    assert abs(full[d][0] - reduced_P(d)) < 1e-7*Ps
    assert abs(full[d][1] - reduced_E(d)) < 1e-6*abs(a)*Ps
assert abs(full[2*nm][0]) < 1e-7*Ps and mixed[2*nm][0] > 0.3*Ps
assert mixed[5*nm][0] > 1.15*full[5*nm][0]

# Critical thickness from loss of stability of the full nonpolar state
dc = (1/abs(a) - eps0*eps_b)/c
dc_full = brentq(lambda d: np.linalg.eigvalsh(hessian(np.zeros(3), d))[0],
                 1*nm, 10*nm, xtol=1e-16)
assert abs(dc_full/dc - 1) < 1e-5
dc_mixed = (1/(2*abs(a)) - eps0*eps_b)/c
assert mixed_state(0.98*dc_mixed)[0] < 1e-3*Ps
assert mixed_state(1.02*dc_mixed)[0] > 0.02*Ps
assert dc_mixed < dc/2

# Error order: doubling a large thickness separates the two prescriptions
d1, d2 = 200*nm, 400*nm
exact = {d: relax(d)[1] for d in (d1, d2)}
linear_error = [abs(linear_E(d, eps_f)/exact[d] - 1) for d in (d1, d2)]
mixed_error = [abs(mixed_state(d)[1]/exact[d] - 1) for d in (d1, d2)]
double_error = [abs(linear_E(d, eps_b + 2*chi)/mixed_state(d)[1] - 1)
                for d in (d1, d2)]
linear_ratio = linear_error[0]/linear_error[1]
mixed_ratio = mixed_error[0]/mixed_error[1]
double_ratio = double_error[0]/double_error[1]
assert abs(linear_ratio - 4) < 0.15
assert abs(mixed_ratio - 2) < 0.1
assert abs(double_ratio - 4) < 0.15

# Capacitance from the charge-voltage derivative of the full model
d, dV = 50*nm, 1e-3
capacitance = (relax(d, dV)[2] - relax(d, -dV)[2])/(2*dV)
film_eps = eps_b + 1/(eps0*(a + 3*b*reduced_P(d)**2))
series = 1/(d/(eps0*film_eps) + 1/c)
assert abs(capacitance/series - 1) < 1e-5


# Bulk permittivity returned by each constitutive relation
def bulk_P(E):
    return brentq(lambda P: a*P + b*P**3 - E, 0.8*Ps, 1.2*Ps, xtol=1e-15)


dE = 1e5
soft_slope = (bulk_P(dE) - bulk_P(-dE))/(2*dE*eps0)
returned_correct = eps_b + soft_slope
returned_mixed = eps_f + soft_slope
assert abs(returned_correct/eps_f - 1) < 1e-5
assert abs(returned_mixed/(eps_b + 2*chi) - 1) < 1e-5

# Total polarization as order parameter: vacuum takes the background's place
small = 1e-3*Ps
total_energy = minimize_scalar(
    lambda y: (a*y**2/2 + b*small**2*y**4/4
               + (1-y)**2/(2*eps0*chi_b))/abs(a),
    bounds=(0, 2), method="bounded", options={"xatol": 1e-11}).fun
a_total = 2*total_energy*abs(a)
dc_total = (1/abs(a_total) - eps0)/c
assert abs(1/a_total/(1/a + eps0*chi_b) - 1) < 1e-5
assert abs(dc_total/dc - 1) < 1e-5


# Stripe instability of the nonpolar film, with lateral gradient energy only.
# Gradient energy across the film raises the threshold, which also depends
# strongly on the assumed g and eps_x.
def stripe_threshold(q):
    A = a + g*q**2
    eps_z = 1/(eps0*abs(A)) - eps_b
    k = q*np.sqrt(eps_x/eps_z)
    return 2/k*np.arctan(eps0*eps_z*k/(2*c))


def lowest_depolarizing_stiffness(q, d, cells=300):
    h = d/cells
    difference = np.diff(np.eye(cells + 1), axis=0)
    weights = np.ones(cells + 1)
    weights[[0, -1]] = 0.5
    M = (eps0*eps_b/h*difference.T @ difference
         + eps0*eps_x*q**2*h*np.diag(weights))
    M[0, 0] += 2*c
    M[-1, -1] += 2*c
    K = difference @ np.linalg.solve(M, difference.T)/h
    return np.linalg.eigvalsh((K + K.T)/2)[0]


stripe = minimize_scalar(lambda u: stripe_threshold(u*1e9)/nm,
                         bounds=(0.01, 3.8), method="bounded",
                         options={"xatol": 1e-9})
q_stripe, d_stripe = stripe.x*1e9, stripe.fun*nm
q_scan = np.linspace(0.01e9, 3.8e9, 2000)
assert d_stripe <= min(stripe_threshold(q) for q in q_scan)*(1 + 1e-9)
assert abs(stripe_threshold(1e6)/dc - 1) < 1e-4
for q in (1e9, q_stripe):
    stiffness = lowest_depolarizing_stiffness(q, stripe_threshold(q))
    assert abs(stiffness/abs(a + g*q**2) - 1) < 1e-3
assert d_stripe < dc

# Other neglected effects
curvature_5 = a + 3*b*full[5*nm][0]**2
assert curvature_5 > 0
load_5 = 1/(eps0*eps_b + c*5*nm)
y2_sextic = brentq(lambda y2: a + load_5 + abs(a)*(y2 + y2**2)/2, 0, 1)
P_sextic = Ps*np.sqrt(y2_sextic)
a_hot = a + heating/(eps0*curie_constant)
dc_hot = (1/abs(a_hot) - eps0*eps_b)/c
correlation = np.sqrt(g/(2*abs(a)))

print(f"Landau coefficient a = {a:.2e} m/F")
print(f"Landau coefficient b = {b:.3e} m^5/(C^2 F)")
print(f"bulk polarization Ps = {Ps*100:.1f} uC/cm2")
print(f"background permittivity eps_b = {eps_b:.1f} (relative)")
print(f"interface capacitance c = {c*100:.1f} uF/cm2")
print(f"soft susceptibility chi = {chi:.2f} (relative)")
print(f"full permittivity eps_f = {eps_f:.2f} (relative)")
print(f"bulk permittivity, correct relation = {returned_correct:.2f}")
print(f"bulk permittivity, mixed relation = {returned_mixed:.2f}")
for d in thicknesses:
    P, E, _ = full[d]
    Pm, Em = mixed[d]
    print(f"d = {d/nm:.0f} nm: correct P = {abs(P)*100:.2f} uC/cm2, "
          f"|E| = {abs(E)/1e8:.4f} MV/cm")
    print(f"d = {d/nm:.0f} nm: mixed P = {Pm*100:.2f} uC/cm2, "
          f"|E| = {abs(Em)/1e8:.4f} MV/cm")
    print(f"d = {d/nm:.0f} nm: linearized |E| with fixed Ps = "
          f"{abs(linear_E(d, eps_f))/1e8:.4f} MV/cm")
print(f"critical thickness, reduced formula = {dc/nm:.3f} nm")
print(f"critical thickness, full Hessian = {dc_full/nm:.3f} nm")
print(f"critical thickness, total-P description = {dc_total/nm:.3f} nm")
print(f"critical thickness, mixed = {dc_mixed/nm:.3f} nm")
print(f"mixed/correct critical thickness = {dc_mixed/dc:.3f}")
print(f"curvature for total polarization = {a_total:.4e} m/F")
print(f"error ratio 200/400 nm, linearized = {linear_ratio:.3f}")
print(f"error ratio 200/400 nm, mixed = {mixed_ratio:.3f}")
print(f"ratio 200/400 nm, mixed vs 2*chi formula = {double_ratio:.3f}")
print(f"stack capacitance at 50 nm = {capacitance*100:.4f} uF/cm2")
print(f"series formula at 50 nm = {series*100:.4f} uF/cm2")
print(f"gradient coefficient g = {g:.1e} m^3/F")
print(f"in-plane permittivity eps_x = {eps_x:.0f} (relative)")
print(f"stripe threshold thickness, no z gradient = {d_stripe/nm:.3f} nm")
print(f"stripe period at threshold = {2*np.pi/q_stripe/nm:.2f} nm")
print(f"Landau curvature in 5 nm film = {curvature_5:.3e} m/F")
print(f"5 nm P with half sextic restoring = {P_sextic*100:.2f} uC/cm2")
print(f"Curie constant used for heating = {curie_constant:.2e} K")
print(f"critical thickness after {heating:.0f} K heating = {dc_hot/nm:.3f} nm")
print(f"bulk correlation length = {correlation/nm:.3f} nm")
print(f"voltage across 5 nm film = {abs(full[5*nm][1])*5*nm:.3f} V")
print("all assertions hold")
```

Running it gives:

```
Landau coefficient a = -6.00e+08 m/F
Landau coefficient b = 4.898e+09 m^5/(C^2 F)
bulk polarization Ps = 35.0 uC/cm2
background permittivity eps_b = 7.0 (relative)
interface capacitance c = 50.0 uF/cm2
soft susceptibility chi = 94.12 (relative)
full permittivity eps_f = 101.12 (relative)
bulk permittivity, correct relation = 101.12
bulk permittivity, mixed relation = 195.23
d = 2 nm: correct P = 0.00 uC/cm2, |E| = 0.0000 MV/cm
d = 2 nm: mixed P = 12.16 uC/cm2, |E| = 0.6414 MV/cm
d = 2 nm: linearized |E| with fixed Ps = 1.8467 MV/cm
d = 5 nm: correct P = 20.69 uC/cm2, |E| = 0.8076 MV/cm
d = 5 nm: mixed P = 24.97 uC/cm2, |E| = 0.7355 MV/cm
d = 5 nm: linearized |E| with fixed Ps = 1.0308 MV/cm
d = 50 nm: correct P = 33.82 uC/cm2, |E| = 0.1349 MV/cm
d = 50 nm: mixed P = 33.85 uC/cm2, |E| = 0.1307 MV/cm
d = 50 nm: linearized |E| with fixed Ps = 0.1352 MV/cm
critical thickness, reduced formula = 3.209 nm
critical thickness, full Hessian = 3.209 nm
critical thickness, total-P description = 3.209 nm
critical thickness, mixed = 1.543 nm
mixed/correct critical thickness = 0.481
curvature for total polarization = -6.1975e+08 m/F
error ratio 200/400 nm, linearized = 4.009
error ratio 200/400 nm, mixed = 1.983
ratio 200/400 nm, mixed vs 2*chi formula = 3.976
stack capacitance at 50 nm = 1.9002 uF/cm2
series formula at 50 nm = 1.9002 uF/cm2
gradient coefficient g = 4.0e-11 m^3/F
in-plane permittivity eps_x = 200 (relative)
stripe threshold thickness, no z gradient = 1.399 nm
stripe period at threshold = 2.46 nm
Landau curvature in 5 nm film = 2.903e+07 m/F
5 nm P with half sextic restoring = 24.10 uC/cm2
Curie constant used for heating = 1.50e+05 K
critical thickness after 50 K heating = 3.433 nm
bulk correlation length = 0.183 nm
voltage across 5 nm film = 0.404 V
all assertions hold
```
